**Light and heavy holes: common relaxation time and unequal transport shares**

For elastic scattering by a scalar short-range potential, light and heavy holes have the same relaxation time at equal energy, $1/\tau=\pi W(g_h+g_l)$ in atomic units. Here $W$ is the squared matrix element times the volume, and $g_h$, $g_l$ are the densities of states of one member of each doublet. With $s=\sqrt{m_h/m_l}$, the light-hole shares of density, conductivity and weak-field Hall conductivity are $1/(1+s^3)$, $1/(1+s)$ and $s/(1+s)$. The program diagonalizes the $4\times4$ Luttinger Hamiltonian and solves the coupled Boltzmann equation on a grid of directions, including return scattering and the magnetic field. It asserts agreement with the formulas for the overlaps, common rate, mobilities, shares and Hall factor, and checks the cases of a mass ratio of only 1.5 and of no interband scattering. For $s=3$ the output gives shares of 3.6%, 25% and 75%, and a Hall factor of 2.75. It also shows the equality failing for finite-range potentials: the ratio of light to heavy relaxation times falls to 0.34 for the longest-range Gaussian case and is 0.44 for the screened Coulomb case.

## Check in Python

```python
"""
Light and heavy holes with a scalar short-range elastic scatterer.
Result under test: both bands have the same relaxation time at equal energy,
    1/tau = pi W (g_heavy + g_light),
and with s = sqrt(m_heavy/m_light) the light-hole shares are
    density 1/(1+s^3), conductivity 1/(1+s), weak-field Hall s/(1+s),
with Hall factor (3 pi/8)(s - 1 + 1/s) for acoustic phonons.
W: squared matrix element times volume; g: density of states of one member
of a doublet. Atomic units inside; band index 0 = heavy, 1 = light.
The reference side diagonalizes the 4x4 Luttinger Hamiltonian and solves the
coupled Boltzmann equation on a grid of directions.
"""
import numpy as np
from scipy.constants import physical_constants, e as e_SI, hbar as hbar_SI
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
TESLA = physical_constants["atomic unit of mag. flux density"][0]

# ---- model parameters (eV, angstrom, electron masses) ----
masses = np.array([0.45, 0.05])
kT_eV, deformation_eV, elastic_eV_A3 = 0.025, 10.0, 1.0
density_A3, hbar_sound_eV_A = 1e-8, 0.04
kT = kT_eV / HARTREE
W0 = (deformation_eV / HARTREE)**2 * kT / (elastic_eV_A3 / HARTREE * BOHR**3)

# ---- angular momentum 3/2 and the spherical Luttinger Hamiltonian ----
mj = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - mj[1:] * (mj[1:] + 1)), 1)
J = np.array([(raising + raising.T) / 2, (raising - raising.T) / 2j,
              np.diag(mj)])


def luttinger(kvec, m):
    gamma1 = (1 / m[0] + 1 / m[1]) / 2
    gamma2 = (1 / m[1] - 1 / m[0]) / 4
    kJ = np.einsum("a,aij->ij", kvec, J)
    return ((gamma1 + 2.5 * gamma2) / 2 * np.dot(kvec, kvec) * np.eye(4)
            - gamma2 * kJ @ kJ)


# ---- grid of directions, weights sum to one ----
n_theta, n_phi = 8, 12
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(n_theta)
phi = 2 * np.pi * np.arange(n_phi) / n_phi
ct = np.repeat(cos_nodes, n_phi)
ph = np.tile(phi, n_theta)
st = np.sqrt(1 - ct**2)
directions = np.array([st * np.cos(ph), st * np.sin(ph), ct]).T
weights = np.repeat(cos_weights, n_phi) / (2 * n_phi)
n_dir = len(weights)
cosine = directions @ directions.T

projectors = np.zeros((2, n_dir, 4, 4), complex)
for i, n in enumerate(directions):
    vec = np.linalg.eigh(luttinger(n, masses))[1]
    projectors[0, i] = vec[:, :2] @ vec[:, :2].conj().T
    projectors[1, i] = vec[:, 2:] @ vec[:, 2:].conj().T
overlap = 0.5 * np.einsum("bixy,cjyx->bicj", projectors, projectors).real

# spectral derivative with respect to the azimuth
diff = np.subtract.outer(np.arange(n_phi), np.arange(n_phi))
D = np.zeros((n_phi, n_phi))
off = diff != 0
D[off] = 0.5 * (-1.0)**diff[off] / np.tan(np.pi * diff[off] / n_phi)
D_phi = np.kron(np.eye(n_theta), D)


def band_data(E, m):
    """Wavenumber, speed and density of states from the eigenvalues of H."""
    n = np.array([1.0, 2.0, 2.0]) / 3
    k, v = np.zeros(2), np.zeros(2)
    for b in (0, 1):
        def energy(q):
            return np.linalg.eigvalsh(luttinger(q * n, m))[2 * b]
        k[b] = brentq(lambda q: energy(q) - E, 1e-8, 2.0, xtol=1e-14)
        h = 1e-3 * k[b]
        v[b] = (energy(k[b] + h) - energy(k[b] - h)) / (2 * h)
    return k, v, k**2 / (2 * np.pi**2 * v)


def short_range(q2):
    return np.ones_like(q2)


def kinetic_solve(E, m=masses, shape=short_range, B=0.0, interband=True):
    """Solve the Boltzmann equation on one energy shell, field along x, B
    along z. Returns band averages of v_x*chi and -v_y*chi, v, g, and the
    out-scattering rates resolved by initial and final band."""
    k, v, g = band_data(E, m)
    rate = np.zeros((2, n_dir, 2, n_dir))
    for b in (0, 1):
        for c in (0, 1):
            if b == c or interband:
                q2 = k[b]**2 + k[c]**2 - 2 * k[b] * k[c] * cosine
                rate[b, :, c, :] = (2 * np.pi * W0 * shape(q2) * g[c]
                                    * overlap[b, :, c, :] * weights)
    flat = rate.reshape(2 * n_dir, 2 * n_dir)
    operator = np.diag(flat.sum(axis=1)) - flat
    for b in (0, 1):
        block = slice(b * n_dir, (b + 1) * n_dir)
        operator[block, block] -= B * v[b] / k[b] * D_phi
    source = np.concatenate([v[0] * directions[:, 0], v[1] * directions[:, 0]])
    scale = flat.sum(axis=1).max()
    chi = np.linalg.lstsq(operator / scale, source / scale, rcond=1e-10)[0]
    chi = chi.reshape(2, n_dir)
    along = v * (chi @ (weights * directions[:, 0]))
    hall = -v * (chi @ (weights * directions[:, 1]))
    channels = np.einsum("i,bicj->bc", weights, rate)
    return along, hall, v, g, channels


def relaxation_times(E, **options):
    along, _, v, _, _ = kinetic_solve(E, **options)
    return 3 * along / v**2


# ---- test: overlaps and their angular averages ----
same = (1 + 3 * cosine**2) / 4
cross = 0.75 * (1 - cosine**2)
assert np.allclose(overlap[0, :, 0, :], same, atol=1e-10)
assert np.allclose(overlap[1, :, 1, :], same, atol=1e-10)
assert np.allclose(overlap[0, :, 1, :], cross, atol=1e-10)
average_overlap = np.einsum("i,bicj,j->bc", weights, overlap, weights)
assert np.allclose(average_overlap, 0.5, atol=1e-10)

# ---- test: common relaxation time at E = kT, and heavy final fraction ----
g_formula = masses**1.5 * np.sqrt(2 * kT) / (2 * np.pi**2)
tau0 = 1 / (np.pi * W0 * g_formula.sum())
tau_num = relaxation_times(kT)
assert np.allclose(tau_num, tau0, rtol=1e-6)
channels = kinetic_solve(kT)[4]
heavy_fraction = channels[:, 0] / channels.sum(axis=1)
assert np.allclose(heavy_fraction, masses[0]**1.5 / (masses**1.5).sum(),
                   rtol=1e-6)

# ---- test: equality does not need a dominant heavy density of states ----
close_masses = np.array([0.30, 0.20])
tau_close = relaxation_times(kT, m=close_masses)
ch_close = kinetic_solve(kT, m=close_masses)[4]
heavy_fraction_close = ch_close[1, 0] / ch_close[1].sum()
assert abs(tau_close[1] / tau_close[0] - 1) < 1e-6
assert heavy_fraction_close < 0.7

# ---- test: without interband scattering the times separate ----
tau_split = relaxation_times(kT, interband=False)
ratio_split = tau_split[1] / tau_split[0]
assert abs(ratio_split / (masses[0] / masses[1])**1.5 - 1) < 1e-6


# ---- finite-range potentials: two coupled equations for the two times ----
def two_band_times(E, shape):
    c, w = np.polynomial.legendre.leggauss(200)
    k = np.sqrt(2 * masses * E)
    v = k / masses
    g = masses * k / (2 * np.pi**2)
    A = np.zeros((2, 2))
    for b in (0, 1):
        for d in (0, 1):
            F = (1 + 3 * c**2) / 4 if b == d else 0.75 * (1 - c**2)
            S = shape(k[b]**2 + k[d]**2 - 2 * k[b] * k[d] * c)
            kernel = np.pi * W0 * g[d] * w * F * S
            A[b, b] += kernel.sum()
            A[b, d] -= (kernel * c).sum() * v[d] / v[b]
    return np.linalg.solve(A, np.ones(2))


k_shell = np.sqrt(2 * masses * kT)


def gaussian(reach):
    return lambda q2: np.exp(-q2 * (reach / k_shell[0])**2)


def screened_coulomb(q2):
    return 1 / (1 + q2 / (0.2 * k_shell[0])**2)**2


assert np.allclose(relaxation_times(kT, shape=gaussian(0.5)),
                   two_band_times(kT, gaussian(0.5)), rtol=1e-5)
reaches = [0.1, 0.3, 0.5, 1.0]
range_ratios = []
for reach in reaches:
    t = two_band_times(kT, gaussian(reach))
    range_ratios.append(t[1] / t[0])
t = two_band_times(kT, screened_coulomb)
coulomb_ratio = t[1] / t[0]
assert abs(range_ratios[0] - 1) < 0.05 and abs(range_ratios[-1] - 1) > 0.1
assert abs(coulomb_ratio - 1) > 0.1

# ---- thermal transport from the kinetic equation, E = u^2 kT ----
u_nodes, u_weights = np.polynomial.legendre.leggauss(24)
u_nodes, u_weights = 3.25 * (u_nodes + 1), 3.25 * u_weights


def thermal_transport(B, interband=True):
    """Unnormalized density, conductivity and Hall conductivity by band."""
    p, sxx, sxy = np.zeros(2), np.zeros(2), np.zeros(2)
    for u, w in zip(u_nodes, u_weights):
        along, hall, _, g, _ = kinetic_solve(u**2 * kT, B=B,
                                             interband=interband)
        occupation = 2 * g * np.exp(-u**2) * 2 * u * w * kT
        p += occupation
        sxx += occupation * along / kT
        sxy += occupation * hall / kT
    return p, sxx, sxy


B_unit = masses[1] / tau0          # light-hole cyclotron frequency = 1/tau0
B_weak = 1e-3 * B_unit
p_num, sxx_num, sxy_num = thermal_transport(B_weak)
shares_num = [x[1] / x.sum() for x in (p_num, sxx_num, sxy_num)]
s = np.sqrt(masses[0] / masses[1])
shares = [1 / (1 + s**3), 1 / (1 + s), s / (1 + s)]
assert np.allclose(shares_num, shares, rtol=1e-4)

mean_tau = 4 * tau0 / (3 * np.sqrt(np.pi))
mean_tau2 = 2 * tau0**2 / 3
mobility = mean_tau / masses
assert np.allclose(sxx_num / p_num, mobility, rtol=1e-4)
assert np.allclose(sxy_num / p_num, B_weak * mean_tau2 / masses**2, rtol=1e-4)
hall_factor = 3 * np.pi / 8 * (s - 1 + 1 / s)
hall_factor_num = (p_num.sum() * sxy_num.sum()
                   / (B_weak * (sxx_num.sum()**2 + sxy_num.sum()**2)))
assert abs(hall_factor_num / hall_factor - 1) < 1e-4

_, sxx_split, _ = thermal_transport(0.0, interband=False)
share_split = sxx_split[1] / sxx_split.sum()
assert abs(share_split - s**2 / (1 + s**2)) < 1e-4


# ---- any classical field: closed energy averages ----
def field_response(x_light):
    """Light Hall share and p e R_H; x_light = omega_light * tau0."""
    norm = 3 * np.sqrt(np.pi) / 8
    p = masses**1.5 / (masses**1.5).sum()
    sxx, sxy = np.zeros(2), np.zeros(2)
    for b in (0, 1):
        x = x_light * masses[1] / masses[b]
        a = quad(lambda u: u**5 * np.exp(-u*u) / (u*u + x*x), 0, 9)[0]
        h = quad(lambda u: x * u**4 * np.exp(-u*u) / (u*u + x*x), 0, 9)[0]
        sxx[b] = p[b] * tau0 / masses[b] * a / norm
        sxy[b] = p[b] * tau0 / masses[b] * h / norm
    factor = sxy.sum() / (x_light * B_unit * (sxx.sum()**2 + sxy.sum()**2))
    return sxy[1] / sxy.sum(), factor


p1, sxx1, sxy1 = thermal_transport(B_unit)
factor1 = p1.sum() * sxy1.sum() / (B_unit * (sxx1.sum()**2 + sxy1.sum()**2))
assert np.allclose(field_response(1.0), [sxy1[1] / sxy1.sum(), factor1],
                   rtol=1e-3)
fields = [0.01, 1.0, 10.0, 1000.0]
responses = [field_response(x) for x in fields]
assert abs(responses[-1][0] - shares[0]) < 1e-3
assert abs(responses[-1][1] - 1) < 1e-2

# ---- derived numbers for the worked example ----
N_v = 2 * ((masses * kT / (2 * np.pi))**1.5).sum() / BOHR**3
phonon_eV = 2 * k_shell[0] / BOHR * hbar_sound_eV_A
splitting_eV = kT_eV * (1 - masses[1] / masses[0])
mob_A2 = mobility * BOHR**2
to_cm2 = 1e-16 * e_SI / hbar_SI
mean_mob = (masses**1.5 * mob_A2).sum() / (masses**1.5).sum()
sigma = density_A3 * mean_mob
to_S_cm = e_SI**2 / hbar_SI * 1e8
speed = np.sqrt(2 * kT / masses)
path_A = speed * tau0 * BOHR

print(f"masses heavy, light: {masses[0]:.2f}, {masses[1]:.2f} electron masses")
print(f"kT: {kT_eV:.3f} eV; deformation potential: {deformation_eV:.1f} eV")
print(f"elastic constant: {elastic_eV_A3:.1f} eV/A^3")
print(f"hole density: {density_A3:.1e} A^-3")
print(f"hbar times sound speed: {hbar_sound_eV_A:.2f} eV A")
print(f"scattering strength W: {W0*HARTREE**2*BOHR**3:.3f} eV^2 A^3")
print(f"density / effective band density: {density_A3/N_v:.2e}")
print(f"largest phonon energy, heavy-heavy at E=kT: {phonon_eV:.5f} eV")
print(f"band splitting at light-hole k, E=kT: {splitting_eV:.4f} eV")
print(f"k at E=kT heavy, light: {k_shell[0]/BOHR:.5f}, "
      f"{k_shell[1]/BOHR:.5f} A^-1")
g_out = g_formula / HARTREE / BOHR**3
print(f"g at E=kT heavy, light: {g_out[0]:.4e}, {g_out[1]:.4e} eV^-1 A^-3")
print(f"average overlap intraband, interband: {average_overlap[0,0]:.4f}, "
      f"{average_overlap[0,1]:.4f}")
print(f"hbar/tau at E=kT, formula: {HARTREE/tau0:.4e} eV")
print(f"hbar/tau from kinetic equation heavy, light: "
      f"{HARTREE/tau_num[0]:.4e}, {HARTREE/tau_num[1]:.4e} eV")
print(f"fraction into heavy states from heavy, light: "
      f"{heavy_fraction[0]:.4f}, {heavy_fraction[1]:.4f}")
print(f"mean free path at E=kT heavy, light: {path_A[0]:.0f}, "
      f"{path_A[1]:.0f} A")
print(f"masses {close_masses[0]:.2f}, {close_masses[1]:.2f}: heavy fraction "
      f"{heavy_fraction_close:.4f}, tau_l/tau_h {tau_close[1]/tau_close[0]:.4f}")
print(f"no interband scattering: tau_l/tau_h {ratio_split:.3f}, "
      f"light conductivity share {share_split:.4f}")
for reach, ratio in zip(reaches, range_ratios):
    print(f"Gaussian potential, k_h*range {reach:.1f}: tau_l/tau_h {ratio:.4f}")
print(f"screened Coulomb, kappa=0.2 k_h: tau_l/tau_h {coulomb_ratio:.4f}")
print(f"<tau>/tau0: {mean_tau/tau0:.4f}; <tau^2>/<tau>^2: "
      f"{mean_tau2/mean_tau**2:.4f}")
print(f"mobility heavy, light: {mob_A2[0]:.4e}, {mob_A2[1]:.4e} (e/hbar) A^2")
print(f"  converted: {mob_A2[0]*to_cm2:.0f}, {mob_A2[1]*to_cm2:.0f} cm^2/(V s)")
print(f"mean mobility: {mean_mob:.4e} (e/hbar) A^2")
print(f"conductivity: {sigma:.4e} e^2/(hbar A) = {sigma*to_S_cm:.3f} S/cm")
for name, a, b in zip(("density", "conductivity", "weak-field Hall"),
                      shares, shares_num):
    print(f"light share of {name}: formula {a:.5f}, kinetic {b:.5f}")
print(f"Hall factor: formula {hall_factor:.4f}, kinetic {hall_factor_num:.4f}")
print(f"band part of Hall factor: {s-1+1/s:.4f}")
print(f"Hall coefficient: {hall_factor/density_A3:.4e} A^3/e")
print(f"apparent density 1/(e R_H): {density_A3/hall_factor:.4e} A^-3")
print(f"field where omega_light*tau0 = 1: {B_unit*TESLA:.4f} T")
for x, (share, factor) in zip(fields, responses):
    print(f"omega_light*tau0 {x:g}: light Hall share {share:.4f}, "
          f"p e R_H {factor:.4f}")
print("all tests passed")
```

It prints:

```
masses heavy, light: 0.45, 0.05 electron masses
kT: 0.025 eV; deformation potential: 10.0 eV
elastic constant: 1.0 eV/A^3
hole density: 1.0e-08 A^-3
hbar times sound speed: 0.04 eV A
scattering strength W: 2.500 eV^2 A^3
density / effective band density: 1.34e-03
largest phonon energy, heavy-heavy at E=kT: 0.00435 eV
band splitting at light-hole k, E=kT: 0.0222 eV
k at E=kT heavy, light: 0.05434, 0.01811 A^-1
g at E=kT heavy, light: 1.6257e-04, 6.0212e-06 eV^-1 A^-3
average overlap intraband, interband: 0.5000, 0.5000
hbar/tau at E=kT, formula: 1.3241e-03 eV
hbar/tau from kinetic equation heavy, light: 1.3241e-03, 1.3241e-03 eV
fraction into heavy states from heavy, light: 0.9643, 0.9643
mean free path at E=kT heavy, light: 695, 2085 A
masses 0.30, 0.20: heavy fraction 0.6475, tau_l/tau_h 1.0000
no interband scattering: tau_l/tau_h 27.000, light conductivity share 0.9000
Gaussian potential, k_h*range 0.1: tau_l/tau_h 0.9826
Gaussian potential, k_h*range 0.3: tau_l/tau_h 0.8578
Gaussian potential, k_h*range 0.5: tau_l/tau_h 0.6697
Gaussian potential, k_h*range 1.0: tau_l/tau_h 0.3420
screened Coulomb, kappa=0.2 k_h: tau_l/tau_h 0.4406
<tau>/tau0: 0.7523; <tau^2>/<tau>^2: 1.1781
mobility heavy, light: 9.6200e+03, 8.6580e+04 (e/hbar) A^2
  converted: 1462, 13154 cm^2/(V s)
mean mobility: 1.2369e+04 (e/hbar) A^2
conductivity: 1.2369e-04 e^2/(hbar A) = 3.011 S/cm
light share of density: formula 0.03571, kinetic 0.03571
light share of conductivity: formula 0.25000, kinetic 0.25000
light share of weak-field Hall: formula 0.75000, kinetic 0.75000
Hall factor: formula 2.7489, kinetic 2.7489
band part of Hall factor: 2.3333
Hall coefficient: 2.7489e+08 A^3/e
apparent density 1/(e R_H): 3.6378e-09 A^-3
field where omega_light*tau0 = 1: 0.5719 T
omega_light*tau0 0.01: light Hall share 0.7500, p e R_H 2.7486
omega_light*tau0 1: light Hall share 0.6123, p e R_H 2.0987
omega_light*tau0 10: light Hall share 0.0852, p e R_H 1.1075
omega_light*tau0 1000: light Hall share 0.0357, p e R_H 1.0000
all tests passed
```
